# Imaginary potential and imaginary mass as absorbers of Dirac waves: a numerical check

```python
"""Absorbers for the 1+1 Dirac equation, Hartree atomic units (hbar = m_e = 1).

H = c sigma_z p + m c^2 sigma_x - i W(x) - i U(x) sigma_x, psi = (R, L).
W: imaginary electrostatic potential, U: imaginary mass (both energies).
Results under test, for a wave of energy E and momentum p:
  massless: W gives no reflection; U gives T = 1 + R (reflection with gain);
  massive, weak step: r = -i (m c^2 W + E U) / (2 c^2 p^2),
  damping constant Im(kappa) = (E W + m c^2 U) / (c^2 p);
  U = -W m c^2 / E0 removes the reflection at energy E0.
'rest' denotes m c^2; R and T also denote reflectance and transmittance.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, simpson
from scipy.linalg import expm
from scipy.optimize import brentq

c = 1.0 / constants.alpha
REST = c**2
hartree_keV = constants.value("Hartree energy in eV") / 1000


def energy(p, rest):
    return np.sqrt((c * p)**2 + rest**2)


def generator(E, rest, W, U):
    """Matrix A of the stationary Dirac equation psi' = A psi."""
    S, M = E + 1j * W, rest - 1j * U
    return 1j / c * np.array([[S, -M], [M, -S]])


def free_ratio(E, rest):
    """L/R of the free wave whose group velocity points to +x."""
    cp = np.sign(E) * np.sqrt(E**2 - rest**2)
    return rest / (E + cp)


def split_amplitudes(psi, rho):
    """Reflection and transmission from the spinor at the entrance."""
    a = (psi[0] - rho * psi[1]) / (1 - rho**2)
    b = (psi[1] - rho * psi[0]) / (1 - rho**2)
    return b / a, 1 / a


def slab(E, rest, W, U, d):
    rho = free_ratio(E, rest)
    psi = expm(-generator(E, rest, W, U) * d) @ np.array([1, rho])
    return split_amplitudes(psi, rho)


def smooth(E, rest, W0, U0, d):
    """Direct integration for W, U proportional to sin^2(pi x/d)."""
    rho = free_ratio(E, rest)

    def rhs(x, y):
        f = np.sin(np.pi * x / d)**2
        S, M = E + 1j * W0 * f, rest - 1j * U0 * f
        return np.array([1j * (S * y[0] - M * y[1]) / c,
                         1j * (M * y[0] - S * y[1]) / c])
    sol = solve_ivp(rhs, (d, 0), np.array([1, rho], complex),
                    method="DOP853", rtol=1e-11, atol=1e-14)
    assert sol.success
    return split_amplitudes(sol.y[:, -1], rho)


def kappa_of(E, rest, W, U):
    return np.sqrt((E + 1j * W)**2 - (rest - 1j * U)**2 + 0j) / c


def step_formula(E, rest, W, U):
    th0 = np.arccosh(E / rest + 0j)
    th1 = np.arccosh((E + 1j * W) / (rest - 1j * U))
    return np.sinh((th0 - th1) / 2) / np.sinh((th0 + th1) / 2)


p0, strength, d = 100.0, 1000.0, 0.1
E0 = energy(p0, REST)
v0 = c**2 * p0 / E0
matched = -strength * REST / E0

# Massless waves, smooth profiles: the two exact statements.
Em = c * p0
r, t = smooth(Em, 0.0, strength, 0.0, d)
assert abs(r) < 1e-12
assert abs(abs(t)**2 / np.exp(-strength * d / c) - 1) < 1e-8
for trial_E in (300.0, 2000.0, Em):
    r, t = smooth(trial_E, 0.0, 0.0, strength, d)
    assert abs(r)**2 > 1e-8
    assert abs(abs(t)**2 - 1 - abs(r)**2) < 1e-8

# At zero energy the massless transfer matrix is a rotation.
r, t = smooth(1e-6, 0.0, 0.0, strength, d)
assert abs(abs(t) * np.cos(strength * d / (2 * c)) - 1) < 1e-6

# Growing mode of an imaginary-mass slab, in units d = c = 1.
slab_angle = 2.5
y_root = brentq(lambda y: np.sin(y) - y / slab_angle, np.pi / 2, np.pi)
growth = -y_root / np.tan(y_root)
n_in, n_box = 41, 287
j = np.arange(n_box)
kbox = 2 * np.pi * np.fft.fftfreq(n_box, 1 / n_in)
pmat = np.fft.ifft(kbox[:, None] * np.fft.fft(np.eye(n_box), axis=0), axis=0)
umat = np.diag(np.where(abs(j - n_box // 2) <= n_in // 2, slab_angle, 0.0))
levels = np.linalg.eigvals(np.block([[pmat, -1j * umat],
                                     [-1j * umat, -pmat]]))
# The window excludes aliased states at the edge of the momentum grid.
growth_grid = levels[abs(levels.real) < 1].imag.max()
assert abs(growth_grid - growth) < 0.03

# Sharp steps: a slab so thick that nothing returns from its far side.
table = []
for p in (50.0, 100.0, 200.0, 400.0):
    E = energy(p, REST)
    reflect = []
    for W, U in ((strength, 0.0), (0.0, strength)):
        thick = 12 / kappa_of(E, REST, W, U).imag
        r_num = slab(E, REST, W, U, thick)[0]
        assert abs(r_num / step_formula(E, REST, W, U) - 1) < 1e-6
        reflect.append(abs(r_num)**2)
    table.append((p, E / REST, *reflect))
    for W, U in ((1.0, 0.0), (0.0, 1.0), (1.0, 0.4)):
        weak = -1j * (REST * W + E * U) / (2 * (c * p)**2)
        assert abs(step_formula(E, REST, W, U) / weak - 1) < 3e-3
        damping = (E * W + REST * U) / (c**2 * p)
        eig = np.linalg.eigvals(generator(E, REST, W, U))
        assert abs(max(abs(eig.real)) / damping - 1) < 3e-3

# Slow electron: the step must become the Schroedinger step.
p_slow, W_slow = 1.0, 0.1
q_slow = np.sqrt(p_slow**2 + 2j * W_slow)
r_schr = (p_slow - q_slow) / (p_slow + q_slow)
r_dirac = step_formula(energy(p_slow, REST), REST, W_slow, 0.0)
assert abs(r_dirac / r_schr - 1) < 1e-3

# Slab formula built from one step and the interior wave number.
for W, U in ((strength, 0.0), (0.0, strength), (strength, 300.0)):
    r1 = step_formula(E0, REST, W, U)
    ph = np.exp(1j * kappa_of(E0, REST, W, U) * d)
    r, t = slab(E0, REST, W, U, d)
    assert abs(r - r1 * (1 - ph**2) / (1 - r1**2 * ph**2)) < 1e-9
    assert abs(t - (1 - r1**2) * ph / (1 - r1**2 * ph**2)) < 1e-9


def riccati(E, rest, W0, U0, d):
    """Local reflection ratio integrated from the exit to the entrance."""
    def rhs(x, y):
        f = np.sin(np.pi * x / d)**2
        df = np.pi / d * np.sin(2 * np.pi * x / d)
        S, M = E + 1j * W0 * f, rest - 1j * U0 * f
        ck = np.sqrt(S**2 - M**2 + 0j)
        g = 1j * (M * W0 + S * U0) * df / (2 * ck**2)
        return -2j * ck / c * y + g * (1 - y**2)
    sol = solve_ivp(rhs, (d, 0), np.array([0j]), method="DOP853",
                    rtol=1e-10, atol=1e-13)
    return sol.y[0, -1]


for E, rest, W, U in ((E0, REST, strength, 400.0), (E0, REST, strength, 0.0),
                      (Em, 0.0, 0.0, strength)):
    direct = smooth(E, rest, W, U, 0.05)[0]
    assert abs(riccati(E, rest, W, U, 0.05) - direct) < 1e-7

# Weak smooth absorbers: Fourier formula and the detuned matched absorber.
xs = np.linspace(0, 0.05, 2001)
p_det = 120.0
E_det = energy(p_det, REST)
fourier = simpson(np.sin(np.pi * xs / 0.05)**2 * np.exp(2j * p_det * xs), x=xs)
for W, U in ((1.0, 0.0), (0.0, 1.0)):
    born = -(REST * W + E_det * U) * fourier / (c**2 * p_det)
    assert abs(smooth(E_det, REST, W, U, 0.05)[0] / born - 1) < 1e-2
ratio = (smooth(E_det, REST, 1.0, -REST / E0, 0.05)[0]
         / smooth(E_det, REST, 1.0, 0.0, 0.05)[0])
assert abs(ratio / (1 - E_det / E0) - 1) < 1e-2

# Matched absorber: no reflection even with sharp edges.
r, t = slab(E0, REST, strength, matched, d)
assert abs(r) < 1e-10
assert abs(abs(t)**2 / np.exp(-2 * p0 * strength * d / E0) - 1) < 1e-8

# In a massive slab, U > 0 damps a single travelling wave of positive energy
# and amplifies one of negative energy.
exponent = 2 * REST * strength * d / (c**2 * p0)
T_pos = abs(slab(E0, REST, 0.0, strength, d)[1])**2
T_neg = abs(slab(-E0, REST, 0.0, strength, d)[1])**2
assert T_pos < 1 < T_neg
assert abs(np.log(T_pos) + exponent) < 0.15
assert abs(np.log(T_neg) - exponent) < 0.15

# Wave packets: split-operator propagation against stationary averages.
n, box, start, sigma_x, d_packet, dt = 2048, 4.0, -0.8, 0.08, 0.05, 4e-6
x = -box / 2 + box / n * np.arange(n)
k = 2 * np.pi * np.fft.fftfreq(n, box / n)
sigma_p = 1 / (2 * sigma_x)


def packet_run(rest, W0, U0):
    Ek = energy(k, rest)
    spinor = np.array([Ek + c * k, rest + 0 * k])
    spinor = spinor / (np.hypot(spinor[0], spinor[1]) + 1e-300)
    psi = np.fft.ifft(spinor * np.exp(-(k - p0)**2 / (4 * sigma_p**2)
                                      - 1j * k * (start + box / 2)), axis=1)
    norm0 = np.sum(abs(psi)**2)
    sn = dt * np.sinc(Ek * dt / np.pi)
    k11 = np.cos(Ek * dt) - 1j * c * k * sn
    k22 = np.cos(Ek * dt) + 1j * c * k * sn
    k12 = -1j * rest * sn
    f = np.where((x > 0) & (x < d_packet), np.sin(np.pi * x / d_packet)**2, 0)
    diag = np.exp(-W0 * f * dt) * np.cosh(U0 * f * dt)
    off = -np.exp(-W0 * f * dt) * np.sinh(U0 * f * dt)
    speed = c**2 * p0 / energy(p0, rest)
    # The packet is outside the absorber at both ends of the run, so this
    # alternation is equivalent to the symmetric second-order splitting.
    for _ in range(int(round(2 * abs(start) / speed / dt))):
        a, b = np.fft.fft(psi, axis=1)
        a, b = np.fft.ifft(np.array([k11 * a + k12 * b,
                                     k12 * a + k22 * b]), axis=1)
        psi = np.array([diag * a + off * b, off * a + diag * b])
    dens = np.sum(abs(psi)**2, axis=0) / norm0
    return dens[x < 0].sum(), dens[x >= 0].sum()


def packet_average(rest, W0, U0):
    u = np.linspace(-5, 5, 31)
    weight = np.exp(-u**2 / 2)
    weight /= weight.sum()
    amps = np.array([smooth(energy(p0 + sigma_p * s, rest), rest, W0, U0,
                            d_packet) for s in u])
    return weight @ abs(amps)**2


packets = []
for name, rest, W, U in (("massive, W", REST, strength, 0.0),
                         ("massive, matched", REST, strength, matched),
                         ("massless, U", 0.0, 0.0, strength)):
    run, avg = packet_run(rest, W, U), packet_average(rest, W, U)
    assert abs(run[0] / avg[0] - 1) < 0.05, (name, run, avg)
    assert abs(run[1] / avg[1] - 1) < 2e-3, (name, run, avg)
    packets.append((name, run, avg))
gain_run = packets[2][1]
assert abs((gain_run[1] - 1) / gain_run[0] - 1) < 0.05

print(f"c = {c:.4f} a.u., mc^2 = {REST:.2f} hartree")
print(f"p = {p0:.0f} a.u., E = {E0:.2f} hartree, E/mc^2 = {E0/REST:.5f}")
print(f"speed = {v0:.3f} a.u.; massless energy cp = {Em:.2f} hartree")
print(f"strength = {strength:.0f} hartree = {strength*hartree_keV:.3f} keV")
print(f"matched U = {matched:.3f} hartree; slab length = {d} bohr")
r_ex = step_formula(E0, REST, strength, 0.0)
r_wk = -1j * REST * strength / (2 * (c * p0)**2)
print(f"step r, W only: exact {r_ex:.6f}, weak law {r_wk:.6f}")
r_ex = step_formula(E0, REST, 0.0, strength)
r_wk = -1j * E0 * strength / (2 * (c * p0)**2)
print(f"step r, U only: exact {r_ex:.6f}, weak law {r_wk:.6f}")
print(f"Im kappa, W: {kappa_of(E0, REST, strength, 0).imag:.4f} 1/bohr,"
      f" weak law {E0*strength/(c**2*p0):.4f}")
print(f"Im kappa, U: {kappa_of(E0, REST, 0, strength).imag:.4f} 1/bohr,"
      f" weak law {REST*strength/(c**2*p0):.4f}")
print("Step table: p (a.u.), E/mc^2, R_W, R_U, R_W/R_U, (mc^2/E)^2")
for p, gam, rw, ru in table:
    print(f"  {p:.0f}  {gam:.4f}  {rw:.4e}  {ru:.4e}"
          f"  {rw/ru:.4f}  {1/gam**2:.4f}")
print("Slab at p = 100 a.u.: R, T, absorbed 1-R-T (negative: gain)")
for name, E, rest, W, U in (("massive, W", E0, REST, strength, 0.0),
                            ("massive, U", E0, REST, 0.0, strength),
                            ("massive, matched", E0, REST, strength, matched),
                            ("massless, W", Em, 0.0, strength, 0.0),
                            ("massless, U", Em, 0.0, 0.0, strength)):
    r, t = slab(E, rest, W, U, d)
    R, T = abs(r)**2, abs(t)**2
    shown = f"{R:.4e}" if R > 1e-20 else "below 1e-20"
    print(f"  {name}: {shown}, {T:.6f}, {1-R-T:.6f}")
print(f"Massive U slab at energy -E: T = {T_neg:.4f}")
print("Smooth sin^2 absorber, W only, p = 100: length (bohr), R, T")
for length in (0.05, 0.1, 0.2, 0.4):
    r, t = smooth(E0, REST, strength, 0.0, length)
    print(f"  {length:.2f}  {abs(r)**2:.4e}  {abs(t)**2:.4e}")
print(f"Massless U slab of {d} bohr: growing mode above"
      f" U = {np.pi*c/(2*d):.1f} hartree")
print(f"Growth rate at U d/c = {slab_angle}: formula {growth:.4f} c/d,"
      f" diagonalization {growth_grid:.4f} c/d")
print(f"Packets: width {sigma_x} bohr, momentum spread {sigma_p:.2f} a.u.,"
      f" absorber {d_packet} bohr")
for name, run, avg in packets:
    print(f"  {name}: R {run[0]:.4e} (stationary {avg[0]:.4e})")
    print(f"    T {run[1]:.6f} (stationary {avg[1]:.6f})")
print("checks complete")
```

Printed output:

```
c = 137.0360 a.u., mc^2 = 18778.87 hartree
p = 100 a.u., E = 23247.25 hartree, E/mc^2 = 1.23795
speed = 80.779 a.u.; massless energy cp = 13703.60 hartree
strength = 1000 hartree = 27.211 keV
matched U = -807.789 hartree; slab length = 0.1 bohr
step r, W only: exact -0.006053-0.049132j, weak law 0.000000-0.050000j
step r, U only: exact -0.006060-0.061063j, weak law 0.000000-0.061897j
Im kappa, W: 12.3189 1/bohr, weak law 12.3795
Im kappa, U: 9.9250 1/bohr, weak law 10.0000
Step table: p (a.u.), E/mc^2, R_W, R_U, R_W/R_U, (mc^2/E)^2
  50  1.0645  3.2310e-02  3.6940e-02  0.8746  0.8825
  100  1.2379  2.4506e-03  3.7654e-03  0.6508  0.6525
  200  1.7692  1.5590e-04  4.8829e-04  0.3193  0.3195
  400  3.0855  9.7618e-06  9.2950e-05  0.1050  0.1050
Slab at p = 100 a.u.: R, T, absorbed 1-R-T (negative: gain)
  massive, W: 2.3358e-03, 0.085498, 0.912166
  massive, U: 3.5597e-03, 0.138333, 0.858107
  massive, matched: below 1e-20, 0.423028, 0.576972
  massless, W: below 1e-20, 0.232359, 0.767641
  massless, U: 1.7006e-03, 1.001701, -0.003401
Massive U slab at energy -E: T = 7.2989
Smooth sin^2 absorber, W only, p = 100: length (bohr), R, T
  0.05  6.8450e-04  5.4065e-01
  0.10  7.2002e-06  2.9121e-01
  0.20  4.5118e-07  8.4745e-02
  0.40  2.4064e-08  7.1797e-03
Massless U slab of 0.1 bohr: growing mode above U = 2152.6 hartree
Growth rate at U d/c = 2.5: formula 1.3164 c/d, diagonalization 1.3172 c/d
Packets: width 0.08 bohr, momentum spread 6.25 a.u., absorber 0.05 bohr
  massive, W: R 8.4331e-04 (stationary 8.4330e-04)
    T 0.539980 (stationary 0.539983)
  massive, matched: R 6.9507e-07 (stationary 6.9497e-07)
    T 0.806253 (stationary 0.806254)
  massless, U: R 6.0622e-04 (stationary 6.0621e-04)
    T 1.000606 (stationary 1.000606)
checks complete
```
